**One-loop Darwin coefficient $c_D$ of NRQED and its cancellation against the ultrasoft dipole loop**

In $D=4-2\epsilon$ with $\overline{\rm MS}$ scale $\mu$ (an energy) and a static source, $c_D=F_1(0)+2F_2(0)+8F_1'(0)=1+(8\alpha/3\pi)[-1/2\epsilon+\ln(mc^2/\mu)]$, where $F_{1,2}$ are the vertex form factors as functions of $t=q^2/(mc)^2$. The $e\mathbf r\cdot\mathbf E$ loop gives $(2\alpha/3\pi\hbar^2c^2)\sum\Delta^3|\mathbf r|^2[1/2\epsilon+\ln(\mu/2\Delta)+5/6]$, with $\Delta$ the excitation energy, and the sum rule $\sum\Delta^3|\mathbf r|^2=\hbar^4\langle\nabla^2V\rangle/2m^2$ makes poles and $\ln\mu$ cancel. The program asserts the vertex numerator and the matching relation with explicit Dirac matrices in $D=4,6,8$, the closed forms of $F_1'(0)$, $F_2(0)$ and $\delta F_1(0)+\delta Z_2=0$ against quadrature at $\epsilon<0$, and the ultrasoft closed form against quadrature at $\epsilon>0$. It also asserts the Laurent coefficients of both loops, the agreement of their sum with a four-dimensional photon-mass calculation, the sum rule in an anharmonic well and for the Coulomb 1S state, and the 1S oscillator strengths against radial quadrature. For $Z=1$ the output gives the Bethe logarithm $\ln k_0=2.984129$. The Darwin and ultrasoft shifts change with $\mu=mc^2,\ \alpha mc^2,\ \alpha^2mc^2$, while their sum stays at 8344.471 MHz, the 1S self-energy at order $\alpha(Z\alpha)^4$.

## Numerical verification

```python
# Result under test (D = 4-2 eps, MS-bar scale mu, static point source):
#   cD = F1(0)+2 F2(0)+8 F1'(0) = 1 + (8 alpha/3 pi)[-1/(2 eps) + ln(m c^2/mu)]
#   ultrasoft r.E loop: (2 alpha/(3 pi hbar^2 c^2)) sum Dl^3 |r|^2 [1/(2 eps)+ln(mu/2Dl)+5/6]
#   sum rule: sum Dl^3 |r|^2 = hbar^4 <lap V>/(2 m^2), so poles and ln(mu) cancel.
# F1, F2: vertex form factors; t = q^2/(m c)^2; Dl: excitation energy; lam: photon mass.
# Vertex integrals use m = c = 1; spectral sums use atomic units; the example is in SI.
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gamma as G, eval_genlaguerre
mp.mp.dps = 30
rng = np.random.default_rng(1)

def gammas(D):
    X = np.array([[0, 1], [1, 0]], complex); Y = np.array([[0, -1j], [1j, 0]])
    Z = np.diag([1.0, -1.0]).astype(complex); n = D // 2; E = []
    for j in range(n):
        for s in (X, Y):
            M = np.eye(1)
            for f in [Z] * j + [s] + [np.eye(2)] * (n - j - 1):
                M = np.kron(M, f)
            E.append(M)
    return [E[0]] + [1j * e for e in E[1:]]

def num_A(x, y, t, e):
    z = 1 - x - y; w = x + y
    return -2 * ((1 - x) * (1 - y) * t + 1 - 4 * z + z * z) + 2 * e * (w * w + x * y * t)
def num_B(x, y, e):
    w = x + y
    return -4 * (1 - w) * w - 4 * e * w * w
onshell = lambda v: np.concatenate(([np.sqrt(1 + v @ v)], v))

# explicit Dirac matrices: vertex numerator and tree-level matching
for D in (4, 6, 8):
    g = gammas(D); eta = np.array([1] + [-1] * (D - 1)); I = np.eye(len(g[0])); e = (4 - D) / 2
    sl = lambda p: sum(eta[i] * p[i] * g[i] for i in range(D))
    con = lambda M: sum(eta[i] * g[i] @ M @ g[i] for i in range(D))
    isq = lambda mu, q: -0.5 * (g[mu] @ sl(q) - sl(q) @ g[mu])
    p, pp = onshell(rng.normal(size=D - 1)), onshell(rng.normal(size=D - 1))
    q = pp - p; t = eta @ q**2; x, y = 0.17, 0.52; z = 1 - x - y
    for mu in range(D):
        N = lambda yy: con((sl(z * p + (1 - yy) * q) + I) @ g[mu] @ (sl(z * p - yy * q) + I))
        diff = (N(x) + N(y)) / 2 - num_A(x, y, t, e) * g[mu] - num_B(x, y, e) * isq(mu, q) / 2
        assert abs((sl(pp) + I) @ diff @ (sl(p) + I)).max() < 1e-9
        assert abs(con(con(g[mu])) - (D - 2)**2 * g[mu]).max() < 1e-10
    f2, f1p = 0.37, -0.83
    p, pp = onshell(1e-3 * rng.normal(size=D - 1)), onshell(1e-3 * rng.normal(size=D - 1))
    q = pp - p; t = eta @ q**2; P = (I + g[0]) / 2
    vert = (1 + f1p * t) * g[0] + f2 * isq(0, q) / 2
    amp = np.trace(P @ (sl(pp) + I) @ vert @ (sl(p) + I)).real / np.trace(P).real
    amp /= np.sqrt((p[0] + 1) * (pp[0] + 1) * 4 * p[0] * pp[0])
    c_num = 8 * (1 - amp) / (q[1:] @ q[1:])
    assert abs(c_num - (1 + 2 * f2 + 8 * f1p)) < 1e-3
    print(f"D={D}: matching test (F2={f2}, F1'={f1p}) cD from spinors = {c_num:.4f}")

# vertex quadrature at eps < 0 (IR finite), units (alpha/4pi)(e^gamma mu^2/m^2)^eps
xg, wg = np.polynomial.legendre.leggauss(60); xg = (xg + 1) / 2; wg = wg / 2
def loop(t, e):
    k = round(-1 / (2 * e)); w = (xg**k)[:, None]; jw = (wg * k * xg**(k - 1))[:, None]
    x, y = w * xg[None, :], w * (1 - xg[None, :]); M = w * w - x * y * t
    mea = jw * wg[None, :] * w
    F1 = np.sum(mea * (2 * (1 - e)**2 * G(e) * M**-e - G(1 + e) * num_A(x, y, t, e) * M**(-1 - e)))
    F2 = -np.sum(mea * G(1 + e) * num_B(x, y, e) * M**(-1 - e))
    w, jw = w[:, 0], jw[:, 0]; D = 4 - 2 * e; xp = 1 - w   # dSigma/dpslash on shell
    Z2 = np.sum(jw * (-(D - 2) * xp * G(e) * w**(-2 * e)
                      + G(1 + e) * (D - (D - 2) * xp) * 2 * xp * w**(-1 - 2 * e)))
    return F1, F2, Z2
F1p_cl = lambda e: -2 / (3 * e) + mp.mpf(5) / 6 - (4 - 2 * e) / (3 * (1 - 2 * e))
F2_cl = lambda e: 2 * (1 + 2 * e) / (1 - 2 * e)
for e in (-0.25, -0.1, -0.05):
    h = 1e-2; f = lambda t: loop(t, e)[0]
    slope = (8 * (f(h) - f(-h)) - (f(2 * h) - f(-2 * h))) / (12 * h)
    F1, F2, Z2 = loop(0.0, e)
    assert abs(slope - G(1 + e) * F1p_cl(e)) < 1e-7
    assert abs(F2 - G(1 + e) * F2_cl(e)) < 1e-10 and abs(F1 + Z2) < 1e-9
    print(f"eps={e}: F1' quad {slope:.7f} closed {float(G(1+e)*F1p_cl(e)):.7f}; "
          f"F2 {F2:.7f}; dF1+dZ2 {F1+Z2:.0e} [alpha L/4pi]")

def laurent(f):
    h = mp.mpf('1e-9')
    return h * (f(h) - f(-h)) / 2, (f(h) + f(-h)) / 2
Lg = lambda e, mu: mp.gamma(1 + e) * (mp.exp(mp.euler) * mu**2)**e
hard = lambda e, mu: Lg(e, mu) * (2 * F2_cl(e) + 8 * F1p_cl(e)) * 3 / 32  # (cD-1)/(8alpha/3pi)
U_cl = lambda e, r: (1.5 * (2 - 2 * e) / (3 - 2 * e) * mp.gamma(1.5) / mp.gamma(1.5 - e)
                     * mp.exp(mp.euler * e) * r**(2 * e) * mp.pi / mp.sin(2 * mp.pi * e))
pF, cF = laurent(lambda e: Lg(e, 1) * F1p_cl(e) / 4)
assert abs(pF + mp.mpf(1) / 6) < 1e-9 and abs(cF + 0.125) < 1e-9
print(f"F1' at mu=m: pole {float(pF):.6f}/eps, constant {float(cF):.6f} [alpha/pi]")
Dl = mp.mpf('1e-9')
for mu in (mp.mpf(1), mp.mpf('0.01')):
    ph, ch = laurent(lambda e: hard(e, mu)); pu, cu = laurent(lambda e: U_cl(e, mu / Dl))
    assert abs(ph + 0.5) < 1e-9 and abs(ch + mp.log(mu)) < 1e-9 and abs(ph + pu) < 1e-9
    assert abs(cu - mp.log(mu / (2 * Dl)) - mp.mpf(5) / 6) < 1e-9
    print(f"mu/m={float(mu)}, Dl/m={float(Dl):.0e}: poles {float(ph):.4f} {float(pu):+.4f}; "
          f"finite {float(ch):.6f}+{float(cu):.6f}={float(ch+cu):.6f}")
msbar_sum = float(ch + cu)

x16, w16 = np.polynomial.legendre.leggauss(16)
def logquad(f, a, b):   # integral of f(k) dk for ln k from a to b
    ed = np.linspace(a, b, int(b - a) + 2); hw = np.diff(ed)[:, None] / 2
    k = np.exp(ed[:-1, None] + hw * (x16 + 1))
    return np.sum(hw * w16 * k * f(k))
# ultrasoft loop from its definition at eps > 0 (UV finite after dropping pure powers)
for e in (0.2, 0.05):
    d = 3 - 2 * e; mu, dl = 3.0, 0.7
    trans = 1 - (quad(lambda a: np.cos(a)**2 * np.sin(a)**(d - 2), 0, np.pi)[0]
                 / quad(lambda a: np.sin(a)**(d - 2), 0, np.pi)[0])
    Om = np.pi**(d / 2) / quad(lambda r: r**(d - 1) * np.exp(-r * r), 0, 12)[0]
    rad = logquad(lambda k: k**(d - 3) / (k + dl), -60, 300)
    Uq = (4 * np.pi * trans * Om / (2 * (2 * np.pi)**d) * rad
          * (np.exp(np.euler_gamma) * mu**2 / (4 * np.pi))**e / (2 / (3 * np.pi)))
    assert abs(Uq / U_cl(e, mu / dl) - 1) < 1e-6
    print(f"eps={e}, mu/Dl={mu/dl:.4f}: U quad {Uq:.6f} closed {float(U_cl(e, mu/dl)):.6f}")

# four-dimensional cross-check with a photon mass
dl = float(Dl)
for lam in (1e-5, 3e-5):
    M = lambda w: w * w + (1 - w) * lam**2
    s1 = logquad(lambda w: w * ((w * w / 3 + 2 * (1 - w) + w * w / 3) / M(w)
                 - (4 - 4 * w - 2 * w * w) * w * w / 6 / M(w)**2), np.log(lam) - 30, 0)
    s2 = logquad(lambda w: 4 * (1 - w) * w * w / M(w), np.log(lam) - 30, 0)
    hi = (2 * s2 + 8 * s1) * 3 / 32
    om = lambda k: np.sqrt(k * k + lam**2)
    lo = logquad(lambda k: 1 / (k + dl) - (1.5 * k**2 / om(k)**2 - 0.5 * k**4 / om(k)**4)
                 / (om(k) + dl), np.log(dl) - 35, np.log(lam) + 25)
    assert abs(hi + np.log(lam)) < 1e-3 and abs(hi + lo - msbar_sum) < 1e-3  # O(lam), O(Dl/lam)
    print(f"photon mass lam/m={lam:.0e}: hard {hi:.4f} + low {lo:.4f} = {hi+lo:.4f}")

# sum rule in a different potential, V = x^2/2 + 0.1 x^4, hbar = m = 1
nb = 120; a = np.diag(np.sqrt(np.arange(1, nb + 4)), 1); X = (a + a.T) / np.sqrt(2)
X2 = X @ X; H = (np.diag(np.arange(nb + 4) + 0.5) + 0.1 * X2 @ X2)[:nb, :nb]
En, C = np.linalg.eigh(H); Xe = C.T @ X[:nb, :nb] @ C
for n in (0, 3):
    lhs = np.sum((En - En[n])**3 * Xe[n]**2)
    rhs = 0.5 * (1 + 1.2 * C[:, n] @ X2[:nb, :nb] @ C[:, n])
    assert abs(lhs / rhs - 1) < 1e-8
    print(f"anharmonic n={n}: sum Dl^3|x|^2 = {lhs:.7f}, <V''>/2 = {rhs:.7f} (model units)")

# Coulomb 1S oscillator strengths (Z = 1), checked by radial quadrature
f_b = lambda n: 256 * n**5 * (n - 1)**(2 * n - 4) / (3 * (n + 1)**(2 * n + 4))
def f_c(k):   # per Rydberg
    den = 1 if k < 0.01 else -mp.expm1(-2 * mp.pi / k)
    return 128 * mp.exp(-4 * mp.atan(k) / k) / (3 * (1 + k * k)**4 * den)
for n in (2, 5):
    u = lambda r: r * r * np.exp(-r / n) * eval_genlaguerre(n - 2, 3, 2 * r / n)
    R2 = (quad(lambda r: u(r) * 2 * r * r * np.exp(-r), 0, 50, limit=200)[0]**2
          / quad(lambda r: u(r)**2, 0, 40 * n, limit=200)[0])
    assert abs((1 - 1 / n**2) / 3 * R2 / f_b(mp.mpf(n)) - 1) < 1e-7
xr, wr = np.polynomial.legendre.leggauss(110); r = 20 * (xr + 1)
for k in (0.5, 1.5):
    with mp.workdps(15):
        F = np.array([float(mp.coulombf(1, -1 / k, k * ri)) for ri in r])
    R = np.sqrt(2 / (np.pi * k)) * np.sum(20 * wr * F * 2 * r * r * np.exp(-r))
    assert abs(0.5 * (1 + k * k) / 3 * R * R / f_c(mp.mpf(k)) - 1) < 1e-7
def spectral(wt):   # sum of f * wt(Dl), Dl in hartree
    b = mp.nsum(lambda n: f_b(n) * wt((1 - 1 / n**2) / 2), [2, mp.inf])
    gk = lambda k: 2 * k * f_c(k) * wt((1 + k * k) / 2)
    return b, mp.quad(gk, [0, 0.3, 1]) + mp.quad(lambda u: gk(1 / u) / u**2, [0, 0.1, 1])
trk = sum(spectral(lambda D: 1)); S3b, S3c = spectral(lambda D: 1.5 * D * D); S3 = S3b + S3c
psi0 = 1 / quad(lambda r: 4 * np.pi * r * r * np.exp(-2 * r), 0, 40)[0]
assert abs(trk - 1) < 1e-8 and abs(S3 - 2 * np.pi * psi0) < 1e-8
lnk0 = float(sum(spectral(lambda D: 1.5 * D * D * mp.log(2 * D))) / S3)
print(f"1S: f(2p) = {float(f_b(mp.mpf(2))):.6f}, TRK sum = {float(trk):.8f}")
print(f"sum Dl^3|r|^2: bound {float(S3b):.6f} + continuum {float(S3c):.6f} "
      f"= {float(S3):.8f} Eh^3 a0^2")
print(f"2 pi |psi(0)|^2 = {2*np.pi*psi0:.8f} a0^-3; ln k0 = {lnk0:.6f}")

# worked example in SI
m, c, hb, q0, e0 = sc.m_e, sc.c, sc.hbar, sc.e, sc.epsilon_0
al = q0**2 / (4 * np.pi * e0 * hb * c); mc2 = m * c * c; Eh = al**2 * mc2; a0 = hb / (m * c * al)
MHz = sc.h * 1e6
print(f"alpha = {al:.9e}, 8alpha/3pi = {8*al/(3*np.pi):.7e}, ln alpha^-2 = {-2*np.log(al):.6f}")
print(f"m c^2 = {mc2:.7e} J, Eh = {Eh:.7e} J, a0 = {a0:.7e} m")
print(f"|psi(0)|^2 = {psi0/a0**3:.6e} m^-3, mean excitation k0*Eh/2 = {np.exp(lnk0)*Eh/2:.5e} J")
pref = 4 * al**5 * mc2 / (3 * np.pi); br = -2 * np.log(al) - lnk0 + 5 / 6
print(f"prefactor 4 alpha^5 mc^2/(3 pi h) = {pref/MHz:.4f} MHz, bracket = {br:.6f}")
for pw in (0, 1, 2):
    mu = al**pw * mc2
    cD = 1 + 8 * al / (3 * np.pi) * float(laurent(lambda e: hard(e, mp.mpf(mu / mc2)))[1])
    ED = (cD - 1) * hb**2 / (8 * m * m * c * c) * q0**2 / e0 * psi0 / a0**3
    Su = sum(spectral(lambda D: 1.5 * D * D * (mp.log(mu / (2 * D * Eh)) + mp.mpf(5) / 6)))
    Eu = 2 * al / (3 * np.pi * (hb * c)**2) * float(Su) * Eh**3 * a0**2
    assert abs((ED + Eu) / (pref * br) - 1) < 1e-7
    print(f"mu=alpha^{pw} mc^2={mu:.4e} J: cD={cD:.7f}")
    print(f"  Darwin {abs(ED)/MHz:.3f} + ultrasoft {Eu/MHz:.3f} = {(ED+Eu)/MHz:.3f} MHz")
print(f"1S self-energy, order alpha(Z alpha)^4: {pref*br/MHz:.3f} MHz = {pref*br:.5e} J")
print("tests ok")
```

Running it gives:

```
D=4: matching test (F2=0.37, F1'=-0.83) cD from spinors = -4.9000
D=6: matching test (F2=0.37, F1'=-0.83) cD from spinors = -4.9000
D=8: matching test (F2=0.37, F1'=-0.83) cD from spinors = -4.9000
eps=-0.25: F1' quad 3.0635418 closed 3.0635418; F2 0.8169445; dF1+dZ2 -7e-14 [alpha L/4pi]
eps=-0.1: F1' quad 6.7679818 closed 6.7679818; F2 1.4248383; dF1+dZ2 -3e-13 [alpha L/4pi]
eps=-0.05: F1' quad 13.3307527 closed 13.3307527; F2 1.6878327; dF1+dZ2 -1e-12 [alpha L/4pi]
F1' at mu=m: pole -0.166667/eps, constant -0.125000 [alpha/pi]
mu/m=1.0, Dl/m=1e-09: poles -0.5000 +0.5000; finite 0.000000+20.863452=20.863452
mu/m=0.01, Dl/m=1e-09: poles -0.5000 +0.5000; finite 4.605170+16.258282=20.863452
eps=0.2, mu/Dl=4.2857: U quad 6.048556 closed 6.048556
eps=0.05, mu/Dl=4.2857: U quad 11.902221 closed 11.902221
photon mass lam/m=1e-05: hard 11.5129 + low 9.3506 = 20.8635
photon mass lam/m=3e-05: hard 10.4143 + low 10.4492 = 20.8635
anharmonic n=0: sum Dl^3|x|^2 = 0.7475152, <V''>/2 = 0.7475152 (model units)
anharmonic n=3: sum Dl^3|x|^2 = 1.8512145, <V''>/2 = 1.8512145 (model units)
1S: f(2p) = 0.416197, TRK sum = 1.00000000
sum Dl^3|r|^2: bound 0.135316 + continuum 1.864684 = 2.00000000 Eh^3 a0^2
2 pi |psi(0)|^2 = 2.00000000 a0^-3; ln k0 = 2.984129
alpha = 7.297352564e-03, 8alpha/3pi = 6.1941852e-03, ln alpha^-2 = 9.840487
m c^2 = 8.1871058e-14 J, Eh = 4.3597447e-18 J, a0 = 5.2917721e-11 m
|psi(0)|^2 = 2.148062e+30 m^-3, mean excitation k0*Eh/2 = 4.30945e-17 J
prefactor 4 alpha^5 mc^2/(3 pi h) = 1085.1503 MHz, bracket = 7.689692
mu=alpha^0 mc^2=8.1871e-14 J: cD=1.0000000
  Darwin 0.000 + ultrasoft 8344.471 = 8344.471 MHz
mu=alpha^1 mc^2=5.9744e-16 J: cD=1.0304769
  Darwin 5339.204 + ultrasoft 3005.268 = 8344.471 MHz
mu=alpha^2 mc^2=4.3597e-18 J: cD=1.0609538
  Darwin 10678.407 + ultrasoft -2333.936 = 8344.471 MHz
1S self-energy, order alpha(Z alpha)^4: 8344.471 MHz = 5.52911e-24 J
tests ok
```
